# Exponentially fitted fluxes for dopant diffusion across a Si/SiGe segregation potential: a numerical check

```python
"""Exponentially fitted finite-volume diffusion in a segregation potential.

Result under test: with psi = U/kT, phi = psi - ln D, B(z) = z/(exp(z)-1),
the edge flux
    J = [B(phi_j-phi_i) D_i C_i - B(phi_i-phi_j) D_j C_j] / h
vanishes for C = A exp(-psi) on any mesh, and only for that profile.
C: dopant concentration (cm^-3), D: diffusivity (nm^2/s), h: edge length (nm).
Every edge flux is written J = a*C_left - b*C_right.
Example: boron in Si / Si0.8Ge0.2 / Si with round, rough parameters.
The segregation energy and the drop of D in the alloy are assumed, not taken
from measurements, so the profile is an illustration and not a prediction.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.special import erf, erfc

LENGTH, LEFT, RIGHT = 80.0, 50.0, 60.0        # nm
GE_MAX, SIGMA = 0.20, 1.0                     # Ge fraction, interface width nm
SEG_EV = 0.10                                 # depth of potential in alloy, eV
D_SI, D_ALLOY = 0.02, 0.01                    # nm^2/s
C_START = 5e17                                # cm^-3
T_KELVIN, ANNEAL = 850.0 + 273.15, 1800.0     # K, s
N_INTRINSIC = 3e18                            # cm^-3, rough
D_GE = 2e-4                                   # nm^2/s, rough
KT = constants.k * T_KELVIN / constants.e     # eV
NM_TO_CM = 1e-7
rng = np.random.default_rng(7)


def ge_shape(x, sigma=SIGMA):
    """Ge fraction divided by its nominal layer value."""
    w = np.sqrt(2.0) * sigma
    return 0.5 * (erf((x - LEFT) / w) - erf((x - RIGHT) / w))


def material(x, sigma=SIGMA, seg_ev=SEG_EV):
    s = ge_shape(x, sigma)
    return -seg_ev / KT * s, np.log(D_SI) + np.log(D_ALLOY / D_SI) * s


def bernoulli(z):
    z = np.asarray(z, dtype=float)
    safe = np.where(z == 0, 1.0, z)
    return np.where(z == 0, 1.0, safe / np.expm1(safe))


def fitted(x, psi, ln_d):
    h, z, d = np.diff(x), np.diff(psi - ln_d), np.exp(ln_d)
    return bernoulli(z) * d[:-1] / h, bernoulli(-z) * d[1:] / h


def central(x, psi, ln_d):
    h, z, d = np.diff(x), np.diff(psi), np.exp(ln_d)
    mean_d = 0.5 * (d[:-1] + d[1:])
    return mean_d / h * (1 - z / 2), mean_d / h * (1 + z / 2)


def volumes(x):
    h = np.diff(x)
    v = np.zeros(len(x))
    v[:-1] += h / 2
    v[1:] += h / 2
    return v


def euler_step(c, vol, a, b, dt, sink=False):
    """One backward Euler step; sink=True holds C=0 at the right end."""
    band = np.zeros((3, len(c)))
    band[1] = vol
    band[1, :-1] += dt * a
    band[1, 1:] += dt * b
    band[0, 1:] = -dt * b
    band[2, :-1] = -dt * a
    rhs = vol * c
    if sink:
        band[1, -1], band[2, -2], rhs[-1] = 1.0, 0.0, 0.0
    return solve_banded((1, 1), band, rhs)


def hole_ratio(c):
    """p/n_i from charge neutrality for fully ionized acceptors."""
    y = c / (2 * N_INTRINSIC)
    return y + np.sqrt(1 + y * y)


def free_energy(c, vol, psi):
    return np.sum(vol * c * (np.log(c / C_START) + psi - 1))


def march(x, dt, total=ANNEAL, sigma=SIGMA, seg_ev=SEG_EV,
          charged=False, sink=False):
    psi, ln_d = material(x, sigma, seg_ev)
    vol, c = volumes(x), np.full(len(x), C_START)
    a, b = fitted(x, psi, ln_d)
    energies = [] if sink else [free_energy(c, vol, psi)]
    for _ in range(int(round(total / dt))):
        if charged:
            ln_y = np.log(hole_ratio(c))
            a, b = fitted(x, psi + ln_y, ln_d + ln_y)
        c = euler_step(c, vol, a, b, dt, sink)
        if not sink:
            energies.append(free_energy(c, vol, psi))
    return c, np.array(energies)


def exact_in_time(c, vol, a, b, t):
    """Matrix exponential through the symmetrized tridiagonal generator."""
    diag = np.zeros(len(c))
    diag[:-1] -= a
    diag[1:] -= b
    diag /= vol
    off = np.sqrt(a * b / (vol[:-1] * vol[1:]))
    ratio = np.sqrt(a * vol[:-1] / (b * vol[1:]))
    scale = np.concatenate(([1.0], np.cumprod(ratio)))
    val, vec = eigh_tridiagonal(diag, off)
    out = scale * (vec @ (np.exp(val * t) * (vec.T @ (c / scale))))
    return out, -1.0 / val[-2]


def uniform(step):
    return np.linspace(0, LENGTH, int(round(LENGTH / step)) + 1)


def random_mesh(n):
    inner = np.sort(rng.uniform(0, LENGTH, n - 2))
    return np.concatenate(([0.0], inner, [LENGTH]))


def residual(scheme, x, psi, ln_d):
    """Largest |J| over the sum of its two opposing terms, at equilibrium."""
    a, b = scheme(x, psi, ln_d)
    c = np.exp(-psi)
    p, q = a * c[:-1], b * c[1:]
    return np.max(np.abs(p - q) / (np.abs(p) + np.abs(q)))


# --- the edge flux solves the steady flux equation across one edge
h_e, psi_e = 1.3, np.array([0.3, -2.1])
lnd_e, c_e = np.log([0.02, 0.005]), np.array([1.0, 4.0])
a_e, b_e = fitted(np.array([0.0, h_e]), psi_e, lnd_e)
j_e = a_e[0] * c_e[0] - b_e[0] * c_e[1]
slope_psi, slope_lnd = np.diff(psi_e)[0] / h_e, np.diff(lnd_e)[0] / h_e
ode = solve_ivp(lambda s, c: -j_e / np.exp(lnd_e[0] + slope_lnd * s)
                - c * slope_psi, (0, h_e), [c_e[0]], rtol=1e-10, atol=1e-12)
ode_error = abs(ode.y[0, -1] / c_e[1] - 1)
assert ode_error < 1e-7

# --- zero flux on random meshes with rough potentials and diffusivities
worst = 0.0
for _ in range(300):
    xr = random_mesh(int(rng.integers(3, 60)))
    pr, lr = rng.uniform(-20, 20, len(xr)), rng.uniform(-3, 3, len(xr))
    worst = max(worst, residual(fitted, xr, pr, lr))
assert worst < 1e-13

# --- positivity: fitted for any time step, central can fail if |dpsi| > 2
xp = np.linspace(0, 19, 20)
pp, lp = rng.uniform(-5, 5, 20), np.zeros(20)
assert np.max(np.abs(np.diff(pp))) > 2


def smallest_response(scheme, dt):
    a, b = scheme(xp, pp, lp)
    return min(euler_step(e, volumes(xp), a, b, dt).min() for e in np.eye(20))


assert smallest_response(fitted, 1e-3) >= 0
assert smallest_response(fitted, 1e3) >= 0
assert smallest_response(central, 1e-3) < 0

# --- abrupt interface inside one edge against the two-half-space solution
m_t, d1, d2, t_t = np.exp(3.0), 0.02, 0.02 / 3, 600.0
abrupt = []
for h in (0.2, 0.1):
    n = int(round(40 / h))
    x = (np.arange(-n, n) + 0.5) * h
    a, b = fitted(x, np.where(x > 0, -3.0, 0.0),
                  np.log(np.where(x > 0, d2, d1)))
    c, _ = exact_in_time(np.ones(len(x)), volumes(x), a, b, t_t)
    r = np.sqrt(d1 / d2)
    amp = (m_t - 1) / (m_t + r)
    ref = np.where(x < 0, 1 - amp * erfc(np.abs(x) / (2 * np.sqrt(d1 * t_t))),
                   1 + r * amp * erfc(np.abs(x) / (2 * np.sqrt(d2 * t_t))))
    abrupt.append(np.max(np.abs(c - ref)) / ref.max())
assert abrupt[1] < 1e-2 and 1.6 < abrupt[0] / abrupt[1] < 2.4

# --- example: anneal, conservation, decay of free energy
STEP, DT = 0.25, 5.0
x = uniform(STEP)
psi, ln_d = material(x)
vol = volumes(x)
c, energy = march(x, DT)
dose_error = abs(np.sum(vol * c) / (C_START * LENGTH) - 1)
assert dose_error < 1e-11 and c.min() > 0
assert np.all(np.diff(energy) <= 1e-12 * abs(energy[0]))

# --- independent reference: quadrature of exp(psi)/D, exact in time
gx, gw = np.polynomial.legendre.leggauss(8)
h = np.diff(x)
pts = 0.5 * (x[:-1] + x[1:])[:, None] + 0.5 * h[:, None] * gx
p_q, l_q = material(pts)
resist = 0.5 * h * (np.exp(p_q - l_q) @ gw)
c_ref, tau = exact_in_time(np.full(len(x), C_START), vol,
                           np.exp(psi[:-1]) / resist,
                           np.exp(psi[1:]) / resist, ANNEAL)
ref_error = np.max(np.abs(c - c_ref)) / C_START
assert ref_error < 5e-3

# --- orders of convergence
on_nm = [march(uniform(s), 20.0)[0][::int(round(0.5 / s))]
         for s in (0.5, 0.25, 0.125)]
space_ratio = (np.linalg.norm(on_nm[0] - on_nm[1])
               / np.linalg.norm(on_nm[1] - on_nm[2]))
in_t = [march(x, dt)[0] for dt in (20.0, 10.0, 5.0)]
time_ratio = (np.linalg.norm(in_t[0] - in_t[1])
              / np.linalg.norm(in_t[1] - in_t[2]))
assert 3.5 < space_ratio < 4.5 and 1.8 < time_ratio < 2.2

# --- equilibrium: continuum amplitude, discrete amplitude, long anneal
integral = quad(lambda s: np.exp(-material(s)[0]), 0, LENGTH,
                points=[LEFT, RIGHT], epsabs=1e-10, limit=200)[0]
amp_cont = C_START * LENGTH / integral
c_eq = amp_cont * np.exp(-psi)
meshes = {"uniform 4 nm": uniform(4.0), "uniform 0.25 nm": x,
          "random 25 nodes": random_mesh(25)}
table = []
for name, xm in meshes.items():
    pm, lm = material(xm)
    amp = C_START * LENGTH / np.sum(volumes(xm) * np.exp(-pm))
    late, _ = march(xm, 1e5, total=6e6)
    assert np.max(np.abs(late / (amp * np.exp(-pm)) - 1)) < 1e-9
    rf, rc = residual(fitted, xm, pm, lm), residual(central, xm, pm, lm)
    assert rf < 1e-13 and rc > 1e3 * rf
    table.append((name, rf, rc, 100 * (amp / amp_cont - 1)))
spent = (energy[0] - energy[-1]) / (energy[0] - free_energy(c_eq, vol, psi))
assert 0 < spent < 1

# --- one edge of the 4 nm mesh, and the false central equilibrium
x4 = uniform(4.0)
p4, l4 = material(x4)
a4, b4 = fitted(x4, p4, l4)
k = 12
z4 = np.diff(p4 - l4)[k]
ceq4 = amp_cont * np.exp(-p4)
ac, bc = central(x4, p4, l4)
ratio_true = np.exp(p4[k] - p4[k + 1])
ratio_central = ac[k] / bc[k]
false_flux = (ac[k] * ceq4[k] - bc[k] * ceq4[k + 1]) * NM_TO_CM
assert abs(a4[k] / b4[k] / ratio_true - 1) < 1e-13
assert abs(ratio_central / ratio_true - 1) > 0.05

# --- some neglected effects, each by a rerun
# The dopant-charge rerun assumes local neutrality, the same n_i and aligned
# intrinsic levels in both materials, and D proportional to p/n_i. Its small
# result depends on these assumptions; band alignment can matter far more.
d_var = 1e-3
by_width = (ge_shape(51.0, np.sqrt(SIGMA**2 + d_var))
            - ge_shape(51.0, np.sqrt(SIGMA**2 - d_var))) / (2 * d_var)
curv = (ge_shape(51.01) - 2 * ge_shape(51.0) + ge_shape(50.99)) / 1e-4
assert abs(by_width / (0.5 * curv) - 1) < 1e-3
late_q, _ = march(x, 3e4, total=2.4e6, charged=True)
const_q = late_q * hole_ratio(late_q) * np.exp(psi)
assert np.ptp(const_q) / const_q.mean() < 1e-8
sigma_late = np.sqrt(SIGMA**2 + 2 * D_GE * ANNEAL)


def observe(xm, cm):
    """Centre of layer (cm^-3) and dose gained by the layer (cm^-2)."""
    inside = (xm > LEFT - 1e-9) & (xm < RIGHT + 1e-9)
    gain = trapezoid(cm[inside] - C_START, xm[inside]) * NM_TO_CM
    return np.array([np.interp(55.0, xm, cm), gain])


base = observe(x, c)
xf = uniform(STEP / 2)
shifts = {
    "mesh halved": observe(xf, march(xf, DT)[0]),
    "time step halved": observe(x, march(x, DT / 2)[0]),
    "dopant charge": observe(x, march(x, DT, charged=True)[0]),
    "Ge interdiffusion": observe(x, march(x, DT, sigma=sigma_late)[0]),
    "energy 20% weaker": observe(x, march(x, DT, seg_ev=0.8 * SEG_EV)[0]),
    "absorbing surface": observe(x, march(x, DT, sink=True)[0])}
for key in ("mesh halved", "time step halved"):
    assert np.max(np.abs(shifts[key] / base - 1)) < 1e-2

print(f"kT at {T_KELVIN:.2f} K: {KT:.5f} eV")
print(f"segregation energy {SEG_EV:.2f} eV, psi in alloy {-SEG_EV/KT:.4f}")
print(f"equilibrium ratio alloy/Si: {np.exp(SEG_EV/KT):.4f}")
print(f"D in Si {D_SI} nm^2/s, in alloy {D_ALLOY} nm^2/s")
print(f"start {C_START:.1e} cm^-3, anneal {ANNEAL:.0f} s")
print(f"diffusion length sqrt(Dt) in Si: {np.sqrt(D_SI*ANNEAL):.2f} nm")
print(f"edge ODE end-value error (relative): {ode_error:.1e}")
print(f"worst residual, 300 rough random meshes: {worst:.1e}")
print(f"edge {x4[k]:.0f}-{x4[k+1]:.0f} nm: psi {p4[k]:.5f}, {p4[k+1]:.5f}")
print(f"  D: {np.exp(l4[k]):.6f}, {np.exp(l4[k+1]):.6f} nm^2/s")
print(f"  phi difference {z4:.5f}")
print(f"  B(+), B(-): {bernoulli(z4):.5f}, {bernoulli(-z4):.5f}")
print(f"  equilibrium C: {ceq4[k]:.5e}, {ceq4[k+1]:.5e} cm^-3")
print(f"  rightward term {a4[k]*ceq4[k]*NM_TO_CM:.5e} cm^-2 s^-1")
print(f"  leftward term  {b4[k]*ceq4[k+1]*NM_TO_CM:.5e} cm^-2 s^-1")
print(f"  central scheme false flux {false_flux:.3e} cm^-2 s^-1")
print(f"  C ratio: Boltzmann {ratio_true:.4f}, central {ratio_central:.4f}")
print("mesh: fitted residual, central residual, amplitude error %")
for name, rf, rc, da in table:
    print(f"  {name}: {rf:.1e}, {rc:.1e}, {da:.3f}")
print(f"abrupt-edge error, h=0.2 and 0.1 nm: {abrupt[0]:.2e}, {abrupt[1]:.2e}")
print(f"error ratios on halving: h {space_ratio:.2f}, dt {time_ratio:.2f}")
print(f"mesh step {STEP} nm, time step {DT} s")
print(f"relative dose error after anneal: {dose_error:.1e}")
print(f"largest gap to reference / start value: {ref_error:.1e}")
print("x (nm): C annealed, C equilibrium (1e17 cm^-3)")
for pos in (0, 30, 45, 50, 55, 60, 65, 80):
    i = int(round(pos / STEP))
    print(f"  {pos}: {c[i]/1e17:.3f}, {c_eq[i]/1e17:.3f}")
i_min = int(np.argmin(c))
print(f"lowest C {c[i_min]:.3e} cm^-3 at {x[i_min]:.2f} nm")
print(f"layer centre {base[0]:.4e} cm^-3, dose gain {base[1]:.4e} cm^-2")
print(f"equilibrium dose gain {observe(x, c_eq)[1]:.4e} cm^-2")
print(f"free-energy drop completed: {100*spent:.1f} %")
print(f"slowest relaxation time: {tau:.0f} s = {tau/3600:.2f} h")
print(f"n_i (rough) {N_INTRINSIC:.0e} cm^-3, p/n_i at layer centre "
      f"{hole_ratio(base[0]):.3f}")
print(f"Ge D (rough) {D_GE:.0e} nm^2/s, final width {sigma_late:.3f} nm")
print("rerun: change of layer centre %, of dose gain %")
for key, val in shifts.items():
    dc, dg = 100 * (val / base - 1)
    print(f"  {key}: {dc:+.3f}, {dg:+.3f}")
print("verified")
```

Running it gives:

```
kT at 1123.15 K: 0.09679 eV
segregation energy 0.10 eV, psi in alloy -1.0332
equilibrium ratio alloy/Si: 2.8101
D in Si 0.02 nm^2/s, in alloy 0.01 nm^2/s
start 5.0e+17 cm^-3, anneal 1800 s
diffusion length sqrt(Dt) in Si: 6.00 nm
edge ODE end-value error (relative): 9.0e-11
worst residual, 300 rough random meshes: 3.5e-15
edge 48-52 nm: psi -0.02351, -1.00971
  D: 0.019687, 0.010159 nm^2/s
  phi difference -0.32459
  B(+), B(-): 1.17106, 0.84647
  equilibrium C: 4.21911e+17, 1.13115e+18 cm^-3
  rightward term 2.43176e+08 cm^-2 s^-1
  leftward term  2.43176e+08 cm^-2 s^-1
  central scheme false flux 2.111e+07 cm^-2 s^-1
  C ratio: Boltzmann 2.6810, central 2.9456
mesh: fitted residual, central residual, amplitude error %
  uniform 4 nm: 2.0e-16, 4.7e-02, 0.043
  uniform 0.25 nm: 3.1e-16, 4.4e-05, 0.000
  random 25 nodes: 3.2e-16, 3.5e-02, 0.157
abrupt-edge error, h=0.2 and 0.1 nm: 2.33e-03, 1.16e-03
error ratios on halving: h 4.01, dt 2.00
mesh step 0.25 nm, time step 5.0 s
relative dose error after anneal: 9.0e-15
largest gap to reference / start value: 4.2e-04
x (nm): C annealed, C equilibrium (1e17 cm^-3)
  0: 5.000, 4.121
  30: 4.960, 4.121
  45: 3.877, 4.121
  50: 5.167, 6.908
  55: 7.691, 11.581
  60: 5.167, 6.908
  65: 3.877, 4.121
  80: 4.920, 4.121
lowest C 3.472e+17 cm^-3 at 62.00 nm
layer centre 7.6907e+17 cm^-3, dose gain 2.4181e+11 cm^-2
equilibrium dose gain 5.7512e+11 cm^-2
free-energy drop completed: 59.8 %
slowest relaxation time: 34556 s = 9.60 h
n_i (rough) 3e+18 cm^-3, p/n_i at layer centre 1.136
Ge D (rough) 2e-04 nm^2/s, final width 1.311 nm
rerun: change of layer centre %, of dose gain %
  mesh halved: +0.004, +0.067
  time step halved: +0.014, +0.027
  dopant charge: +0.095, -0.963
  Ge interdiffusion: +0.968, -4.661
  energy 20% weaker: -7.231, -19.816
  absorbing surface: -0.188, -1.332
verified
```
